Kolmogorov-Avrami-Ishibashi switching: a loop model solved in closed form

The Kolmogorov-Avrami-Ishibashi (KAI) law gives the switched fraction of a ferroelectric after a voltage step as

c(t) = 1 − exp[−(t/t₀)ⁿ].

A narrow closed loop of ferroelectric oxide in a memory capacitor is a one-dimensional model from which the law, its exponent n and its current peak can be derived by counting nuclei.

1. Premises and conventions

The loop has length L. At t = 0 it is uniformly polarised at −Ps, and a constant voltage that favours +Ps is switched on.

• A nucleus has zero length along the loop and spans its width and thickness at birth, so growth is one-dimensional.
• Each nucleus sends out two walls in opposite directions at constant speed v. Walls that meet vanish.
• Nuclei appear independently at random positions, at a constant rate J per length and time.
• c(t) is the mean over many identical loops, and q = 1 − c is the unswitched fraction.
• i(t) = 2Ps dc/dt is the switching current per electrode area. Leakage and the charging of the linear capacitance are left out.

The model system has these assumed values: L = 2000 nm, v = 2 m/s, J = 5 × 10¹² m⁻¹ s⁻¹ and Ps = 0.2 C/m².

Nuclei may also be counted in regions that have already switched. Such a nucleus starts inside an older domain, and its walls move no faster than those of that domain. It therefore adds no switched length, and counting it leaves c(t) unchanged.

2. Solution by counting

Take a fixed site on the loop and a time t ≤ tc, where tc = L/(2v) is the time a single domain needs to close around the loop.

A nucleus born at time s covers the length 2v(t − s) at time t. It has reached the site with probability 2v(t − s)/L. Averaged over birth times spread uniformly between 0 and t, this probability is

p = (1/t) ∫₀ᵗ 2v(t − s)/L ds = vt/L.

The number K of nuclei born up to t has a Poisson distribution with mean μ = JLt. The site is still unswitched if all K nuclei have missed it:

q(t) = Σ_K e^(−μ) (μᴷ/K!) (1 − p)ᴷ = e^(−μp) = exp(−Jvt²).

This is the KAI law with n = 2 and t₀ = 1/√(Jv). The length L has dropped out, so the result holds for a finite loop up to tc. For the assumed values, t₀ = 316 ns and tc = 500 ns.

3. The current peak

Differentiation gives, for t ≤ tc,

i(t) = 4Ps Jvt exp(−Jvt²),
di/dt = 4Ps Jv (1 − 2Jvt²) exp(−Jvt²).

The slope changes from positive to negative at tm = t₀/√2. There Jvtm² = 1/2, and the product of peak current and peak time is

im tm = 2Ps exp(−1/2).

For the model loop tm = 224 ns, which lies before tc, and im = 108 A/cm². The mean number of nuclei counted up to the peak is 2.24.

4. After the loop closes

For t > tc, a nucleus older than tc covers the length L and no more. The mean number of nuclei that have reached the site becomes

J [∫₀^tc 2vu du + L(t − tc)] = J [Lt − L²/(4v)],

where u is the age of a nucleus. The unswitched fraction then decays as a simple exponential:

q(t) = exp{−J [Lt − L²/(4v)]}.

The KAI exponent Jvt² is larger than this one by Jv(t − tc)², so the loop lags behind the law after tc.

Unswitched fraction q in the model:
• t = 100 ns: loop 0.905, KAI law 0.905
• t = tm: loop 0.607, KAI law 0.607
• t = tc: loop 0.0821, KAI law 0.0821
• t = 700 ns: loop 0.0111, KAI law 0.00745

The current is continuous at tc and falls afterwards. The peak of section 3 is therefore the maximum of the whole pulse if tm ≤ tc, which means L ≥ √(2v/J). For the assumed v and J this length is 894 nm.

In a shorter loop the current is still rising when a single domain can close, so the maximum sits at tc. With y = JL²/(4v) < 1/2,

im tm = 2Ps · 2y e^(−y).

The function 2y e^(−y) rises for y < 1, so this product is smaller than 2Ps exp(−1/2). A loop with an assumed length of 600 nm has im tm/(2Ps) = 0.359, compared with 0.607 for the longer loop.

5. The same loop with pre-existing nuclei

Now let all nuclei be present at t = 0, with mean number N per length, and let no others form. Each has reached the site with probability 2vt/L, and the mean number in the loop is NL. The same sum gives, for t ≤ tc,

q(t) = exp(−2Nvt).

This is the KAI law with n = 1 and t₀ = 1/(2Nv). The current is largest at t = 0 and decays from there, so tm = 0 and im tm = 0.

From tc onwards q stays at exp(−NL), the probability that a loop holds no nucleus. With an assumed N = 2 × 10⁶ m⁻¹, t₀ is 125 ns and a share of 1.83 % of the loops does not switch.

6. The general statement

In an unbounded medium of dimension d, let each domain grow as a ball of radius v times its age. The unit ball has the volume C_d, with C₁ = 2, C₂ = π and C₃ = 4π/3. N and J are now taken per d-dimensional volume. A site is unswitched with probability e^(−E), where E is the mean number of nuclei that could have reached it.

Pre-existing nuclei: E = N C_d (vt)ᵈ, so
n = d and t₀^(−d) = N C_d vᵈ.

Steady nucleation: E = J C_d vᵈ ∫₀ᵗ uᵈ du, so
n = d + 1 and t₀^(−n) = J C_d vᵈ/(d + 1).

For d = 1 these give 1/t₀ = 2Nv and 1/t₀² = Jv, the two results of the loop.

The current density is

i(t) = 2Ps (n/t₀) (t/t₀)ⁿ⁻¹ exp[−(t/t₀)ⁿ].

For n > 1, setting di/dt = 0 gives (tm/t₀)ⁿ = (n − 1)/n. Hence

tm = t₀ [(n − 1)/n]^(1/n),
im tm = 2Ps (n − 1) exp[−(n − 1)/n].

The shape factor S = im tm/(2Ps) depends on n alone:
• n = 1: S = 0, with the maximum at t = 0
• n = 2: S = 0.607
• n = 3: S = 1.03
• n = 4: S = 1.42

7. Reading n from a pulse

The time integral of i over the complete pulse is 2Ps, so S follows from the pulse itself. For n > 1,

d(ln S)/dn = 1/(n − 1) − 1/n² > 0,

because n² > n − 1. Each value of S therefore belongs to one n.

The exponent n = 2 does not identify the dimension by itself, since steady nucleation in one dimension and pre-existing nuclei in two dimensions both give it. With t₀ as a free parameter, their normalised pulses are the same function of time, so the pulse shape alone does not tell these two cases apart.